# Soft infrared-active modes and the large permittivity of tetragonal hafnium oxide: a program that tests the result

```python
"""
Result under test: the static permittivity of a crystal is
    eps_s = eps_inf + sum over modes of S_m / w_m^2,
where w_m is a transverse optical frequency and S_m its charge strength.
The sum of all S_m is fixed by Born charges, masses and cell volume.
Tetragonal HfO2 exceeds monoclinic HfO2 because a large part of a similar
total strength sits in a soft infrared-active pair of modes.

Symbols: K force constants (eV/A^2), Z Born charges (units of e),
M masses (u), V cell volume (A^3), frequencies of the example in cm^-1.
Random symmetry-adapted lattices test the general theorems.
The HfO2 spectra are rough inputs in the regime of linear-response results.
The soft pair's frequency and share are among these inputs, not computed here,
so the example shows what follows from them.
"""
from itertools import permutations, product
import numpy as np
from scipy.optimize import brentq
from scipy.constants import e, epsilon_0, c, hbar, atomic_mass, pi
from scipy.constants import k as k_B

rng = np.random.default_rng(7)
COULOMB = e / (epsilon_0 * 1e-10)        # e^2/eps0 in eV*angstrom
WAVENUMBER = 2 * pi * c * 100            # rad/s for one cm^-1
MASS = {"Hf": 178.49, "O": 15.999}


# ---------- crystal structures with rough cell dimensions ----------
def tetragonal_structure():
    cell = np.diag([3.6, 3.6, 5.2])
    d = 0.05                             # oxygen column shift, fraction of c
    sites = [[0, 0, 0], [.5, .5, .5],
             [.5, 0, .25 + d], [.5, 0, .75 + d],
             [0, .5, .25 - d], [0, .5, .75 - d]]
    return cell, np.array(sites), ["Hf"] * 2 + ["O"] * 4


def monoclinic_structure():
    beta = np.radians(99.0)
    cell = np.array([[5.1, 0, 0], [0, 5.2, 0],
                     [5.3 * np.cos(beta), 0, 5.3 * np.sin(beta)]])
    sites, kinds = [], []
    for kind, (x, y, z) in [("Hf", (.28, .04, .21)), ("O", (.07, .33, .34)),
                            ("O", (.45, .76, .48))]:
        sites += [[x, y, z], [-x, y + .5, .5 - z],
                  [-x, -y, -z], [x, .5 - y, z + .5]]
        kinds += [kind] * 4
    return cell, np.array(sites), kinds


def symmetry_operations(cell, sites, kinds):
    """Find operations by trial; return Cartesian and displacement matrices."""
    metric, n = cell @ cell.T, len(sites)
    found = []
    for order in permutations(range(3)):
        for signs in product([1, -1], repeat=3):
            R = np.zeros((3, 3))
            for row in range(3):
                R[row, order[row]] = signs[row]
            if not np.allclose(R.T @ metric @ R, metric):
                continue
            for target in range(n):
                if kinds[target] != kinds[0]:
                    continue
                images = sites @ R.T + sites[target] - R @ sites[0]
                gap = images[:, None, :] - sites[None, :, :]
                gap = np.abs(gap - np.round(gap)).max(axis=2)
                partner = gap.argmin(axis=1)
                same = all(kinds[i] == kinds[partner[i]] for i in range(n))
                if gap.min(axis=1).max() < 1e-8 and same:
                    C = cell.T @ R @ np.linalg.inv(cell.T)
                    U = np.zeros((3 * n, 3 * n))
                    for i, j in enumerate(partner):
                        U[3*j:3*j+3, 3*i:3*i+3] = C
                    found.append((C, U))
                    break
    return found


# ---------- general lattice theory ----------
def mode_analysis(K, Z, masses):
    root = np.sqrt(np.repeat(masses, 3))
    values, vectors = np.linalg.eigh(K / np.outer(root, root))
    values, vectors = values[3:], vectors[:, 3:]     # drop translations
    return values, vectors, (Z / root) @ vectors, root


def mode_sum(values, charges, volume):
    """Ionic permittivity from SI frequencies and SI mode strengths."""
    omega2 = values * e / (1e-20 * atomic_mass)
    strength = e**2 / (epsilon_0 * volume * 1e-30 * atomic_mass)
    return strength * (charges / omega2) @ charges.T


def relaxed_response(K, Z, volume, shift, anharmonic_rows):
    """Relax an anharmonic lattice in a small field along x, y and z."""
    field, columns = 1e-4, []                        # V/angstrom
    for axis in range(3):
        force, u = Z[axis] * field, np.zeros(K.shape[0])
        for _ in range(12):
            s = anharmonic_rows @ u
            gradient = K @ u + anharmonic_rows.T @ s**3 - force
            hessian = K + shift + 3 * (anharmonic_rows.T * s**2) @ anharmonic_rows
            u = u - np.linalg.solve(hessian, gradient)
        polarization = e * (Z @ u) / (volume * 1e-20)     # C/m^2
        columns.append(polarization / (epsilon_0 * field * 1e10))
    return np.array(columns).T


def total_strength(z_hf, volume_per_formula):
    """Sum of mode strengths, cm^-2, for isotropic charges z, -z/2, -z/2."""
    charge_mass = z_hf**2 / MASS["Hf"] + 2 * (z_hf / 2)**2 / MASS["O"]
    si = e**2 * charge_mass / (epsilon_0 * volume_per_formula * 1e-30 * atomic_mass)
    return si / WAVENUMBER**2


def test_lattice(structure, irreps):
    cell, sites, kinds = structure
    n, volume = len(sites), abs(np.linalg.det(cell))
    masses = np.array([MASS[kind] for kind in kinds])
    operations = symmetry_operations(cell, sites, kinds)
    translations = np.kron(np.ones((n, 1)), np.eye(3)) / np.sqrt(n)
    shift = translations @ translations.T
    keep = np.eye(3 * n) - shift

    B = rng.normal(size=(3 * n, 3 * n))
    raw_K = 5 * (B @ B.T / (3 * n) + np.eye(3 * n))
    K = keep @ np.mean([U @ raw_K @ U.T for _, U in operations], axis=0) @ keep
    nominal = np.hstack([(5.2 if kind == "Hf" else -2.6) * np.eye(3)
                         for kind in kinds])
    raw_Z = nominal + 0.5 * rng.normal(size=(3, 3 * n))
    Z = np.mean([C @ raw_Z @ U.T for C, U in operations], axis=0) @ keep

    values, vectors, charges, root = mode_analysis(K, Z, masses)
    from_modes = mode_sum(values, charges, volume)
    rows = rng.normal(size=(5, 3 * n)) @ keep
    relaxed = relaxed_response(K, Z, volume, shift, rows)
    error = np.abs(relaxed - from_modes).max() / np.abs(from_modes).max()
    assert error < 1e-5

    # Changing the oxygen mass moves frequencies but not the static response.
    heavy = np.where(np.array(kinds) == "O", 2 * masses, masses)
    values_h, _, charges_h, _ = mode_analysis(K, Z, heavy)
    assert not np.allclose(values_h, values, rtol=1e-2)
    assert np.allclose(mode_sum(values_h, charges_h, volume), from_modes,
                       rtol=1e-8, atol=1e-8)

    # Forced motion far above all resonances measures the total strength.
    drive = 1e6 * values.max()
    dynamic = K - drive * np.diag(root**2)
    inertial = -drive * Z @ np.linalg.solve(dynamic, Z.T)
    assert np.allclose(inertial, charges @ charges.T, rtol=1e-4, atol=1e-5)
    isotropic = -drive * nominal @ np.linalg.solve(dynamic, nominal.T)
    si = np.trace(isotropic) / 3 * e**2 / (epsilon_0 * volume * 1e-30 * atomic_mass)
    formula = total_strength(5.2, volume / (n / 3))
    assert abs(si / WAVENUMBER**2 / formula - 1) < 1e-4

    # Infrared activity counted from charges and from group characters.
    active = np.linalg.norm(charges, axis=0) > 1e-7
    by_character = -3
    for axes, dimension in irreps:
        copies = np.mean([np.trace(U) * sum(C[a, a] for a in axes)
                          for C, U in operations])
        by_character += dimension * int(round(copies))
    assert active.sum() == by_character

    # Soften one silent and one charged mode; solve force balance again.
    def static_trace(force_constants):
        return COULOMB / volume * np.trace(
            Z @ np.linalg.solve(force_constants + shift, Z.T))
    before = static_trace(K)
    changes = []
    for m in (np.where(~active)[0][0], np.where(active)[0][0]):
        pattern = root * vectors[:, m]
        changes.append(static_trace(K - 0.9 * values[m] * np.outer(pattern, pattern))
                       - before)
    m = np.where(active)[0][0]
    own = np.trace(mode_sum(values[m:m+1], charges[:, m:m+1], volume))
    assert abs(changes[0]) < 1e-7 * before
    assert abs(changes[1] / (9 * own) - 1) < 1e-5
    return len(operations), int(active.sum()), len(values), volume / (n / 3), error


tet = test_lattice(tetragonal_structure(), [([0, 1], 2), ([2], 1)])
mon = test_lattice(monoclinic_structure(), [([1], 1), ([0], 1)])
assert tet[0] == 16 and mon[0] == 4
print("GENERAL TESTS ON SYMMETRY-ADAPTED LATTICES")
print(f"Tetragonal: infrared-active / optical modes = {tet[1]} / {tet[2]}")
print(f"Monoclinic: infrared-active / optical modes = {mon[1]} / {mon[2]}")
print(f"Largest relative error, field relaxation vs modes = {max(tet[4], mon[4]):.1e}")

# ---------- HfO2 example: rough linear-response regime ----------
volume_t, volume_m = tet[3], mon[3]
z_t, z_m = 5.4, 5.2
electronic_t, electronic_m = 5.2, 5.0
plane_w, plane_share = np.array([150., 450.]), np.array([.75, .25])
axis_w = 350.0
mono_w = np.array([160., 250., 350., 420., 520., 700.])
mono_share = np.array([.01, .20, .42, .17, .15, .05])
assert abs(plane_share.sum() - 1) < 1e-12 and abs(mono_share.sum() - 1) < 1e-12
W2_t, W2_m = total_strength(z_t, volume_t), total_strength(z_m, volume_m)


def tetragonal_ionic(soft, strength=W2_t):
    frequencies = np.array([soft, plane_w[1]])
    plane = strength * np.sum(plane_share / frequencies**2)
    along = strength / axis_w**2
    return plane, along, (2 * plane + along) / 3


plane_ion, axis_ion, ion_t = tetragonal_ionic(plane_w[0])
plane_parts = W2_t * plane_share / plane_w**2
mono_parts = W2_m * mono_share / mono_w**2
ion_m = mono_parts.sum()
eps_t, eps_m = electronic_t + ion_t, electronic_m + ion_m
eps_plane, eps_axis = electronic_t + plane_ion, electronic_t + axis_ion

print("HfO2 EXAMPLE (rough inputs)")
print(f"Volume per formula unit, t / m = {volume_t:.1f} / {volume_m:.1f} A^3")
print(f"Hf Born charge, t / m = {z_t:.1f} / {z_m:.1f} e")
print(f"Electronic permittivity, t / m = {electronic_t:.1f} / {electronic_m:.1f}")
print(f"Root total strength W, t / m = {W2_t**.5:.0f} / {W2_m**.5:.0f} cm^-1")
for w, share, part in zip(plane_w, plane_share, plane_parts):
    print(f"t in-plane {w:.0f} cm^-1: share {share:.2f}, adds {part:.2f}")
print(f"t axial {axis_w:.0f} cm^-1: share 1.00, adds {axis_ion:.2f}")
for w, share, part in zip(mono_w, mono_share, mono_parts):
    print(f"m band {w:.0f} cm^-1: share {share:.2f}, adds {part:.2f}")
print(f"Average ionic permittivity, t / m = {ion_t:.1f} / {ion_m:.1f}")
print(f"Static permittivity of t, in-plane / axial = {eps_plane:.1f} / {eps_axis:.1f}")
print(f"Average static permittivity, t / m = {eps_t:.1f} / {eps_m:.1f}")
soft_average = 2 * plane_parts[0] / 3
print(f"Soft pair's part of the t average = {soft_average:.1f}")
print(f"Difference of averages, total / electronic = "
      f"{eps_t - eps_m:.1f} / {electronic_t - electronic_m:.1f}")

# Longitudinal frequencies are zeros of the frequency-dependent permittivity.
def plane_permittivity(w):
    return electronic_t + np.sum(W2_t * plane_share / (plane_w**2 - w**2))

lo_1 = brentq(plane_permittivity, plane_w[0] + 1e-4, plane_w[1] - 1e-4)
lo_2 = brentq(plane_permittivity, plane_w[1] + 1e-4, 5000)
lst = electronic_t * (lo_1 * lo_2 / np.prod(plane_w))**2
assert abs(lst / eps_plane - 1) < 1e-8
print(f"t in-plane longitudinal frequencies = {lo_1:.0f}, {lo_2:.0f} cm^-1")

# Separate the causes by factors and by exchanging one ingredient at a time.
charge_factor = (z_t / z_m)**2
volume_factor = volume_m / volume_t
frequency_factor = (ion_t / W2_t) / (ion_m / W2_m)
assert abs(charge_factor * volume_factor * frequency_factor / (ion_t / ion_m) - 1) < 1e-10
assert frequency_factor > 5 * (charge_factor * volume_factor - 1) + 1
print(f"Ionic ratio t/m = {ion_t / ion_m:.2f}")
print(f"Factors: charge {charge_factor:.2f}, volume {volume_factor:.2f}, "
      f"1/w^2 {frequency_factor:.2f}")
swapped_t = electronic_t + tetragonal_ionic(plane_w[0], W2_m)[2]
swapped_m = electronic_m + ion_m * W2_t / W2_m
assert swapped_t > swapped_m
print(f"Averages with total strengths exchanged, t / m = {swapped_t:.1f} / {swapped_m:.1f}")
hardened = electronic_t + tetragonal_ionic(350.0)[2]
assert abs(hardened - eps_m) < 0.1 * (eps_t - eps_m)
crossing = brentq(lambda w: electronic_t + tetragonal_ionic(w)[2] - eps_m, 150, 1500)
print(f"t average with soft pair moved to 350 cm^-1 = {hardened:.1f}")
print(f"Soft-pair frequency giving equal averages = {crossing:.0f} cm^-1")

# ---------- size of neglected effects ----------
print("NEGLECTED EFFECTS")
low, high = [electronic_t + tetragonal_ionic(150 * x)[2] for x in (1.1, 0.9)]
print(f"t average for soft frequency +10% / -10% = {low:.1f} / {high:.1f}")
grains = np.array([eps_plane, eps_plane, eps_axis])
lower = 3 / np.sum(1 / grains)
effective = brentq(lambda x: np.sum((grains - x) / (grains + 2 * x)),
                   grains.min(), grains.max())
assert lower < effective < eps_t
print(f"t random grains: series bound / self-consistent = {lower:.1f} / {effective:.1f}")

thickness, interface, eps_oxide, voltage = 2.0, 0.5, 3.9, 0.7
print(f"Stack: HfO2 {thickness:.1f} nm, SiO2 {interface:.1f} nm, {voltage:.1f} V")
film_field = {}
for label, permittivity in (("t", eps_t), ("m", eps_m)):
    eot = interface + thickness * eps_oxide / permittivity
    oxide_field = 10 * voltage / eot                  # MV/cm
    film_field[label] = oxide_field * eps_oxide / permittivity
    drop = (oxide_field * interface + film_field[label] * thickness) / 10
    assert abs(drop - voltage) < 1e-12
    print(f"{label}: equivalent oxide {eot:.2f} nm; field SiO2 {oxide_field:.1f}, "
          f"HfO2 {film_field[label]:.2f} MV/cm")
print(f"Rough SiO2 breakdown field assumed = {10.0:.0f} MV/cm")

# Local soft oscillator: two O atoms against one Hf atom.
reduced = 2 * MASS["O"] * MASS["Hf"] / (2 * MASS["O"] + MASS["Hf"])
stiffness = reduced * atomic_mass * (150 * WAVENUMBER)**2 * 1e-20 / e
mode_charge = np.sqrt(plane_parts[0] * volume_t * stiffness / COULOMB)
quartic_length = 0.5                                 # assumed, angstrom


def mean_displacement(force, temperature, inverse_length2):
    q = np.linspace(-1.5, 1.5, 301)
    kinetic = hbar**2 / (2 * reduced * atomic_mass) * 1e20 / e / (q[1] - q[0])**2
    potential = 0.5 * stiffness * q**2 * (1 + inverse_length2 * q**2) - force * q
    H = np.diag(2 * kinetic + potential)
    H -= kinetic * (np.eye(len(q), k=1) + np.eye(len(q), k=-1))
    levels, states = np.linalg.eigh(H)
    weights = np.exp(-(levels - levels[0]) * e / (k_B * temperature))
    return np.sum(weights * (q @ states**2)) / weights.sum()


small = 1e-3                                         # eV/angstrom
harmonic = mean_displacement(small, 300, 0) * stiffness / small
assert abs(harmonic - 1) < 1e-3
print(f"Soft oscillator: stiffness {stiffness:.2f} eV/A^2, charge {mode_charge:.2f} e")
print(f"Assumed length where quartic equals quadratic = {quartic_length:.1f} A")
for temperature in (300, 400):
    ratio = mean_displacement(small, temperature, quartic_length**-2) * stiffness / small
    assert 0 < ratio < 1
    print(f"{temperature} K: soft response x {ratio:.2f}, "
          f"t average {eps_t - (1 - ratio) * soft_average:.1f}")
device_force = mode_charge * film_field["t"] * 0.01  # MV/cm to V/angstrom
weak = mean_displacement(small, 300, quartic_length**-2) / small
strong = mean_displacement(device_force, 300, quartic_length**-2) / device_force
print(f"Field-induced drop of soft displacement/force ratio at 300 K = {100 * (1 - strong / weak):.2f} %")

assert eps_t > eps_m
print("finished without a failed check")
```

Printed output:

```
GENERAL TESTS ON SYMMETRY-ADAPTED LATTICES
Tetragonal: infrared-active / optical modes = 5 / 15
Monoclinic: infrared-active / optical modes = 15 / 33
Largest relative error, field relaxation vs modes = 9.6e-08
HfO2 EXAMPLE (rough inputs)
Volume per formula unit, t / m = 33.7 / 34.7 A^3
Hf Born charge, t / m = 5.4 / 5.2 e
Electronic permittivity, t / m = 5.2 / 5.0
Root total strength W, t / m = 1253 / 1189 cm^-1
t in-plane 150 cm^-1: share 0.75, adds 52.31
t in-plane 450 cm^-1: share 0.25, adds 1.94
t axial 350 cm^-1: share 1.00, adds 12.81
m band 160 cm^-1: share 0.01, adds 0.55
m band 250 cm^-1: share 0.20, adds 4.52
m band 350 cm^-1: share 0.42, adds 4.84
m band 420 cm^-1: share 0.17, adds 1.36
m band 520 cm^-1: share 0.15, adds 0.78
m band 700 cm^-1: share 0.05, adds 0.14
Average ionic permittivity, t / m = 40.4 / 12.2
Static permittivity of t, in-plane / axial = 59.4 / 18.0
Average static permittivity, t / m = 45.6 / 17.2
Soft pair's part of the t average = 34.9
Difference of averages, total / electronic = 28.4 / 0.2
t in-plane longitudinal frequencies = 363, 628 cm^-1
Ionic ratio t/m = 3.31
Factors: charge 1.08, volume 1.03, 1/w^2 2.98
Averages with total strengths exchanged, t / m = 41.6 / 18.6
t average with soft pair moved to 350 cm^-1 = 17.2
Soft-pair frequency giving equal averages = 349 cm^-1
NEGLECTED EFFECTS
t average for soft frequency +10% / -10% = 39.6 / 53.8
t random grains: series bound / self-consistent = 33.6 / 42.4
Stack: HfO2 2.0 nm, SiO2 0.5 nm, 0.7 V
t: equivalent oxide 0.67 nm; field SiO2 10.4, HfO2 0.89 MV/cm
m: equivalent oxide 0.95 nm; field SiO2 7.3, HfO2 1.66 MV/cm
Rough SiO2 breakdown field assumed = 10 MV/cm
Soft oscillator: stiffness 2.25 eV/A^2, charge 4.68 e
Assumed length where quartic equals quadratic = 0.5 A
300 K: soft response x 0.82, t average 39.4
400 K: soft response x 0.79, t average 38.2
Field-induced drop of soft displacement/force ratio at 300 K = 0.10 %
finished without a failed check
```
